**Stretched-exponential threshold shift from fixed or ageing rates**

For 0 < β < 1, φ(t) = exp[−(t/τ)^β] is a positive mixture of exponentials e^(−kt), and identical sites with an ageing rate produce the same curve. Here τ is the time scale, s = kτ is the reduced rate with density p(s), U is the unconverted fraction, and q is the probability that a pulse erases a converted site. The program asserts the Laplace transform of the density for β = 0.6, compares that density with a separate derivative formula, and checks that the curvature is negative at an early time for β = 1.3. For β = 0.5 it asserts that fixed rates, an ageing clock, an energy distribution and a tunnelling-depth distribution all give the same shift at four times. Random sampling of individual sites and integration of the ageing equation test the formulas for erasure followed by renewed stress. After half erasure, the output gives new shifts of 0.144 V for fixed rates, 0.033 V for a running clock and 0.185 V for a reset clock. The program also tests the early exponent of activated rates at 353 K, fits the curve with a few discrete rates, and estimates the size of neglected device effects.

## Check in Python

```python
"""
Result under test: for 0 < beta < 1 the stretched exponential
    phi(t) = exp(-(t/tau)**beta)
is exactly a positive mixture of exponentials exp(-k t), and is also produced
by identical sites with an ageing rate. Further experiments can separate them.
Symbols: s = k*tau (reduced rate), p(s) its density, U unconverted fraction,
q_erase probability that an erasing pulse resets a converted site,
nu largest attempt rate, E activation energy, x tunnelling depth.
Device parameters are rough typical values for an SnO2 transistor on SiO2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, trapezoid, quad
from scipy.optimize import brentq, nnls
from scipy.special import erf, erfcinv

# ---------- general exponent: density, transform and positivity ----------
gl_x, gl_w = np.polynomial.legendre.leggauss(16)


def density_fourier(s_values, beta):
    """Density from the inversion integral on the imaginary axis."""
    decay = np.cos(np.pi * beta / 2)
    v_max = (20 / decay) ** (1 / (5 * beta))
    edges = np.linspace(0, v_max, 4001)
    half = (edges[1] - edges[0]) / 2
    v = ((edges[:-1] + half)[:, None] + half * gl_x).ravel()
    weight = np.tile(half * gl_w, 4000) * 5 * v**4
    omega = v**5
    power = omega**beta
    envelope = weight * np.exp(-power * decay) / np.pi
    phase = power * np.sin(np.pi * beta / 2)
    return np.array([np.dot(envelope, np.cos(omega * s - phase))
                     for s in np.atleast_1d(s_values)])


def density_derivatives(s, beta, order):
    """Density from the high-order derivative of exp(-x**beta) at x=order/s."""
    x = order / s
    coeff = np.empty(order)
    coeff[0] = beta
    for j in range(1, order):
        coeff[j] = coeff[j - 1] * (j - beta) / (j + 1)
    coeff *= np.arange(1, order + 1)
    g = np.zeros(order + 1)
    g[0] = np.exp(-x**beta)
    for m in range(1, order + 1):
        g[m] = x**beta / m * np.dot(coeff[:m], g[m - 1::-1])
    assert np.all(g > 0)
    return order / s * g[order]


beta_general = 0.6
y_nodes, y_weights = np.polynomial.legendre.leggauss(120)
y_low, y_high = np.log(0.02), np.log(40.0)
s_nodes = np.exp((y_high + y_low) / 2 + (y_high - y_low) / 2 * y_nodes)
s_weights = (y_high - y_low) / 2 * y_weights * s_nodes
p_nodes = density_fourier(s_nodes, beta_general)
assert p_nodes.min() > -1e-7
transform_error = 0.0
for lam in (1.0, 2.0, 5.0):
    mixture = np.sum(s_weights * p_nodes * np.exp(-lam * s_nodes))
    transform_error = max(transform_error,
                          abs(mixture - np.exp(-lam**beta_general)))
assert transform_error < 1e-6
for s in (0.5, 1.0, 3.0):
    # the leading 1/order error cancels in this combination
    estimate = (2 * density_derivatives(s, beta_general, 2000)
                - density_derivatives(s, beta_general, 1000))
    assert abs(estimate / density_fourier(s, beta_general)[0] - 1) < 1e-3


def curvature(beta, t=0.05, h=1e-3):
    f = np.exp(-np.array([t - h, t, t + h]) ** beta)
    return (f[0] - 2 * f[1] + f[2]) / h**2


curv_compressed = curvature(1.3)
assert curv_compressed < 0 < curvature(0.6)

# ---------- device parameters (rough typical values) ----------
beta, tau, shift0 = 0.5, 1.0e4, 1.0           # -, s, V
T1, T2 = 333.0, 353.0                       # K
nu = 1.0e12                                 # 1/s
t_ox, overdrive = 100.0, 20.0                # nm, V
eps_r, barrier, m_ox, m_channel = 3.9, 3.5, 0.42, 0.30
breakdown = 10.0                            # MV/cm
trap_depth = 0.30                           # eV below the Fermi level
area_um2 = 1000.0
kT = const.k * T1 / const.e                 # eV


def phi(t):
    return np.exp(-(t / tau) ** beta)


def density_half(s):
    return s**-1.5 * np.exp(-1 / (4 * s)) / (2 * np.sqrt(np.pi))


s_check = np.array([0.2, 1.0, 5.0])
assert np.allclose(density_fourier(s_check, 0.5), density_half(s_check),
                   atol=1e-6)

log_s = np.arange(-6, 80, 0.01)
s_grid = np.exp(log_s)
mass = density_half(s_grid) * s_grid * 0.01
assert abs(mass.sum() - 1) < 1e-9


def clock_survival(start, duration, initial):
    """Integrate identical sites whose rate depends on the clock reading."""
    first = max(start, 1e-16 * tau)

    def slope(log_clock, u):
        clock = np.exp(log_clock)
        return -beta / tau * (clock / tau) ** (beta - 1) * clock * u
    sol = solve_ivp(slope, (np.log(first), np.log(start + duration)),
                    [initial], rtol=1e-9, atol=1e-12)
    return sol.y[0, -1]


times = [1e2, 1e3, 1e4, 1e5]
curve = []
for t in times:
    from_rates = np.sum(mass * np.exp(-s_grid * t / tau))
    from_clock = clock_survival(0.0, t, 1.0)
    assert abs(from_rates - phi(t)) < 1e-8
    assert abs(from_clock - phi(t)) < 1e-6
    curve.append((t, shift0 * (1 - from_rates), shift0 * (1 - from_clock)))

# ---------- two physical readings of the same rates ----------
s_slow, s_fast = 1 / (4 * erfcinv(np.array([0.1, 0.9])) ** 2)
middle = quad(lambda y: density_half(np.exp(y)) * np.exp(y),
              np.log(s_slow), np.log(s_fast))[0]
assert abs(middle - 0.8) < 1e-8
root_mass = (np.sqrt(2 * m_ox * const.m_e * const.e) / const.hbar) * 1e-9
kappa = root_mass * np.sqrt(barrier)         # 1/nm
energy = np.linspace(0, 1.8, 6001)
s_energy = nu * tau * np.exp(-energy / kT)
g_energy = s_energy * density_half(s_energy) / kT
depth = np.linspace(0, 5.0, 6001)
s_depth = nu * tau * np.exp(-2 * kappa * depth)
n_depth = 2 * kappa * s_depth * density_half(s_depth)
for t in times:
    act = trapezoid(g_energy * np.exp(-s_energy * t / tau), energy)
    tun = trapezoid(n_depth * np.exp(-s_depth * t / tau), depth)
    assert abs(act - phi(t)) < 1e-6 and abs(tun - phi(t)) < 1e-6
E_peak = kT * np.log(2 * nu * tau)
x_peak = np.log(2 * nu * tau) / (2 * kappa)
assert abs(energy[np.argmax(g_energy)] - E_peak) < 1e-3
assert abs(depth[np.argmax(n_depth)] - x_peak) < 2e-3
E_width = kT * np.log(s_fast / s_slow)
x_width = np.log(s_fast / s_slow) / (2 * kappa)

# ---------- erase and stress again ----------
t1, t2 = 1.0e4, 1.0e3
rng = np.random.default_rng(7)
n_sites = 400000
rates = 1 / (2 * tau * rng.standard_normal(n_sites) ** 2)
erase_rows = []
for q_erase in (1.0, 0.5):
    filled = rng.random(n_sites) < -np.expm1(-rates * t1)
    filled &= rng.random(n_sites) >= q_erase
    sampled_start = 1 - filled.mean()
    filled |= rng.random(n_sites) < -np.expm1(-rates * t2)
    sampled = 1 - filled.mean()
    U0 = q_erase + (1 - q_erase) * phi(t1)
    fixed = q_erase * phi(t2) + (1 - q_erase) * phi(t1 + t2)
    running = U0 * phi(t1 + t2) / phi(t1)
    reset = U0 * phi(t2)
    # five standard errors of the sampled fraction are below 0.004
    assert abs(sampled_start - U0) < 0.004
    assert abs(sampled - fixed) < 0.004
    assert abs(clock_survival(t1, t2, U0) - running) < 1e-6
    assert abs(clock_survival(0.0, t2, U0) - reset) < 1e-6
    erase_rows.append((q_erase, shift0 * (1 - U0), shift0 * (U0 - fixed),
                       shift0 * (U0 - running), shift0 * (U0 - reset)))
assert abs(erase_rows[0][2] - erase_rows[0][4]) < 1e-12
assert abs(erase_rows[1][2] - erase_rows[1][4]) > 0.02

# ---------- change of temperature for activated rates ----------
hot_rates = nu * (s_grid / (nu * tau)) ** (T1 / T2)


def hot_fraction(t):
    return np.sum(mass * -np.expm1(-hot_rates * t))


early_slope = np.log10(hot_fraction(1e-5) / hot_fraction(1e-6))
assert abs(early_slope - beta * T2 / T1) < 1e-3
hot_shift = shift0 * hot_fraction(t2)
cold_shift = shift0 * (1 - phi(t2))
assert hot_shift > cold_shift

# ---------- a few discrete rates against finite data ----------
data_t = np.logspace(0, 5, 101)
trial_rates = np.logspace(-6, 1, 15)
design = np.exp(-np.outer(data_t, trial_rates))
amplitudes, _ = nnls(design, phi(data_t), maxiter=2000)
fit_error = shift0 * np.max(np.abs(design @ amplitudes - phi(data_t)))
assert fit_error < 2e-3
n_used = int(np.sum(amplitudes > 1e-8))

# ---------- size of neglected effects ----------
field = overdrive / t_ox                     # V/nm


def action(x, f):
    """Tunnelling exponent to depth x through a barrier tilted by field f."""
    return (4 * root_mass / (3 * f)
            * (barrier**1.5 - (barrier - f * x) ** 1.5))


direct = quad(lambda z: 2 * root_mass * np.sqrt(barrier - field * z),
              0, x_peak)[0]
assert abs(action(x_peak, field) - direct) < 1e-8
x_tilted = brentq(lambda x: action(x, field) - np.log(2 * nu * tau), 1, 6)
leak_exponent = 4 * root_mass * barrier**1.5 / (3 * field)
field_end = (overdrive - shift0) / t_ox
slow_tunnel = np.exp(action(x_peak, field_end) - action(x_peak, field))
trap_potential = shift0 * x_peak / t_ox
slow_activated = np.exp(trap_potential / kT)
cutoff_fraction = erf(1 / (2 * np.sqrt(nu * tau)))
tail_sum = mass[s_grid > 1e4].sum()
assert abs(tail_sum / erf(1 / (2 * np.sqrt(1e4))) - 1) < 0.01
cap = eps_r * const.epsilon_0 / (t_ox * 1e-9)
trap_density = cap * shift0 / const.e        # 1/m2
channel_density = cap * overdrive / const.e
E_fermi = (np.pi * const.hbar**2 * channel_density
           / (m_channel * const.m_e) / const.e)
count = trap_density * area_um2 * 1e-12
noise = shift0 * np.sqrt(phi(tau) * (1 - phi(tau)) / count)

# ---------- printed results ----------
print(f"general test exponent beta = {beta_general}")
print(f"largest transform error = {transform_error:.1e}")
print(f"curvature, beta=1.3, t/tau=0.05: {curv_compressed:.2f}")
print(f"example: beta = {beta}, tau = {tau:.0f} s, dV0 = {shift0} V")
print(f"T = {T1:.0f} K, kT = {kT*1e3:.1f} meV, nu = {nu:.0e} 1/s")
print(f"insulator {t_ox:.0f} nm, eps_r {eps_r}, overdrive {overdrive:.0f} V")
print(f"barrier {barrier} eV, insulator mass {m_ox} m_e")
print("t (s), shift (V): fixed rates, ageing clock")
for row in curve:
    print(f"  {row[0]:8.0f}  {row[1]:.4f}  {row[2]:.4f}")
print(f"k*tau at 10% and 90%: {s_slow:.3f}, {s_fast:.2f}")
print(f"rate span 10-90%: {np.log10(s_fast/s_slow):.2f} decades")
print(f"activation energy peak {E_peak:.3f} eV, 10-90% {E_width:.3f} eV")
print(f"kappa = {kappa:.2f} 1/nm")
print(f"tunnel depth peak {x_peak:.2f} nm, 10-90% {x_width:.2f} nm")
print(f"stress {t1:.0f} s, erase, stress again {t2:.0f} s")
print("q, shift left (V), new shift (V): fixed, running, reset")
for row in erase_rows:
    print("  " + "  ".join(f"{value:.4f}" for value in row))
print(f"fresh device, {t2:.0f} s at {T1:.0f} K: {cold_shift:.3f} V")
print(f"activated, {t2:.0f} s at {T2:.0f} K: {hot_shift:.3f} V")
print(f"early exponent at {T2:.0f} K, activated: {early_slope:.3f}")
print(f"discrete rates used: {n_used}, for data from 1 s to 1e5 s")
print(f"largest misfit of discrete rates: {fit_error*1e3:.3f} mV")
print("neglected effects:")
print(f"fraction with rate above nu: {cutoff_fraction:.1e}")
print(f"field {field*10:.1f} MV/cm; rough breakdown {breakdown:.0f} MV/cm")
print(f"peak depth with tilted barrier: {x_tilted:.2f} nm")
print(f"leakage tunnelling exponent: {leak_exponent:.0f}")
print(f"loss of channel charge at full shift: {shift0/overdrive*100:.0f} %")
print(f"tunnel slowdown by trapped charge: factor {slow_tunnel:.3f}")
print(f"potential at peak depth at full shift: {trap_potential*1e3:.0f} mV")
print(f"activated slowdown at this potential: factor {slow_activated:.1f}")
print(f"shift lost through trap depth: {x_peak/t_ox*100:.1f} %")
print(f"its variation over 10-90% depths: {x_width/t_ox*100:.2f} %")
print(f"back/forward rate, trap {trap_depth} eV deep: "
      f"{np.exp(-trap_depth/kT):.1e}")
print(f"channel density {channel_density*1e-4:.2e} 1/cm2")
print(f"channel mass {m_channel} m_e, 2D Fermi energy {E_fermi*1e3:.0f} meV")
print(f"trapped density at full shift {trap_density*1e-4:.2e} 1/cm2")
print(f"area {area_um2:.0f} um2: {count:.2e} sites, noise {noise*1e3:.2f} mV")
print("tests ok")
```

Printed output:

```
general test exponent beta = 0.6
largest transform error = 6.8e-11
curvature, beta=1.3, t/tau=0.05: -2.84
example: beta = 0.5, tau = 10000 s, dV0 = 1.0 V
T = 333 K, kT = 28.7 meV, nu = 1e+12 1/s
insulator 100 nm, eps_r 3.9, overdrive 20 V
barrier 3.5 eV, insulator mass 0.42 m_e
t (s), shift (V): fixed rates, ageing clock
       100  0.0952  0.0952
      1000  0.2711  0.2711
     10000  0.6321  0.6321
    100000  0.9577  0.9577
k*tau at 10% and 90%: 0.185, 31.66
rate span 10-90%: 2.23 decades
activation energy peak 1.077 eV, 10-90% 0.148 eV
kappa = 6.21 1/nm
tunnel depth peak 3.02 nm, 10-90% 0.41 nm
stress 10000 s, erase, stress again 1000 s
q, shift left (V), new shift (V): fixed, running, reset
  1.0000  0.0000  0.2711  0.0476  0.2711
  0.5000  0.3161  0.1443  0.0326  0.1854
fresh device, 1000 s at 333 K: 0.271 V
activated, 1000 s at 353 K: 0.595 V
early exponent at 353 K, activated: 0.530
discrete rates used: 13, for data from 1 s to 1e5 s
largest misfit of discrete rates: 0.091 mV
neglected effects:
fraction with rate above nu: 5.6e-09
field 2.0 MV/cm; rough breakdown 10 MV/cm
peak depth with tilted barrier: 3.17 nm
leakage tunnelling exponent: 145
loss of channel charge at full shift: 5 %
tunnel slowdown by trapped charge: factor 1.090
potential at peak depth at full shift: 30 mV
activated slowdown at this potential: factor 2.9
shift lost through trap depth: 3.0 %
its variation over 10-90% depths: 0.41 %
back/forward rate, trap 0.3 eV deep: 2.9e-05
channel density 4.31e+12 1/cm2
channel mass 0.3 m_e, 2D Fermi energy 34 meV
trapped density at full shift 2.16e+11 1/cm2
area 1000 um2: 2.16e+06 sites, noise 0.33 mV
tests ok
```
